# Current and Noise of a Trap Chain from a Counting-Field Eigenvalue: a numerical check

```python
"""
Result under test: for a chain of traps with rate matrix L(chi), where chi counts
electrons crossing one cut, the dominant eigenvalue lam(chi) gives
    mean current I = e lam'(0),   one-sided zero-frequency noise S = 2 e^2 lam''(0),
and both derivatives follow from linear solves at chi = 0:
    lam'  = 1.L'p,   L p1 = (lam' - L')p with 1.p1 = 0,   lam'' = 1.L''p + 2 1.L'p1.
p: stationary probabilities; 1: row of ones; primes: derivatives with respect to chi.
Sites: 0 = emitter, 1..N = traps, N+1 = collector. Cut b lies between sites b and b+1.
Energies in eV, lengths in nm, rates in 1/s. Electron flow to the collector is positive.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.sparse import csr_matrix, eye, kron
from scipy.sparse.linalg import expm_multiply
from scipy.special import expit, ive, j0

HBAR = sc.hbar / sc.e                                  # eV s
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm

# Rough typical values for a zirconium dioxide film; positions and couplings are chosen.
BASE = dict(voltage=1.0, temperature=300.0, thickness=5.0, z=(0.8, 1.8, 2.9, 3.9),
            level=0.1, depth=1.2, mass=0.3, permittivity=25.0, reorg_hop=0.8,
            reorg_contact=0.4, coupling=0.05, attempt=1e13, phonon=0.05, spin=2,
            decay_scale=1.0, repel=True, all_pairs=False, quantum=False, shift=0.0)


def thermal(temperature):
    return sc.k * temperature / sc.e


def decay(depth, mass):
    """Tunnelling decay constant in 1/nm."""
    return np.sqrt(2 * mass * sc.m_e * depth * sc.e) / sc.hbar * 1e-9


def lineshape(change, reorg, kT, phonon=None):
    """Transition density (1/eV) for energy change; Marcus, or one quantum mode."""
    if phonon is None:
        return (np.exp(-(change + reorg) ** 2 / (4 * reorg * kT))
                / np.sqrt(4 * np.pi * reorg * kT))
    huang_rhys = reorg / phonon
    n = 1 / np.expm1(phonon / kT)
    argument = 2 * huang_rhys * np.sqrt(n * (n + 1))
    return (ive(np.abs(change) / phonon, argument) / phonon
            * np.exp(argument - huang_rhys * (2 * n + 1) - change / (2 * kT)))


def image_sum(z1, z2, thickness, rho=0.0):
    """Inverse distance screened by two metal plates, in 1/nm."""
    k = 2 * thickness * np.arange(-2000, 2001)
    return np.sum(1 / np.sqrt(rho**2 + (z1 - z2 + k) ** 2)
                  - 1 / np.sqrt(rho**2 + (z1 + z2 + k) ** 2))


def build_moves(**changes):
    """List of (old state, new state, rate, site left, site entered)."""
    p = {**BASE, **changes}
    z = np.array(p["z"])
    n_traps = len(z)
    kT = thermal(p["temperature"])
    kappa = p["decay_scale"] * decay(p["depth"], p["mass"])
    phonon = p["phonon"] if p["quantum"] else None
    level = p["level"] - p["voltage"] * z / p["thickness"] + p["shift"]
    repulsion = np.zeros((n_traps, n_traps))
    if p["repel"]:
        for i in range(n_traps):
            for j in range(n_traps):
                if i != j:
                    repulsion[i, j] = (COULOMB / p["permittivity"]
                                       * image_sum(z[i], z[j], p["thickness"]))
    grid = np.linspace(-3, 3, 2001)
    step = grid[1] - grid[0]
    filled, empty = expit(-grid / kT), expit(grid / kT)
    moves = []
    for state in range(2**n_traps):
        occ = np.array([(state >> i) & 1 for i in range(n_traps)])
        cost = level + repulsion @ occ
        for i in range(n_traps):
            contacts = ((0, 0.0, z[i], 0),
                        (n_traps + 1, -p["voltage"], p["thickness"] - z[i], n_traps - 1))
            for site, fermi, distance, end in contacts:
                if i != end and not p["all_pairs"]:
                    continue
                tunnel = p["attempt"] * np.exp(-2 * kappa * distance)
                gap = cost[i] - fermi
                if occ[i]:
                    density = lineshape(grid - gap, p["reorg_contact"], kT, phonon)
                    rate = tunnel * step * np.sum(empty * density)
                    moves.append((state, state ^ (1 << i), rate, i + 1, site))
                else:
                    density = lineshape(gap - grid, p["reorg_contact"], kT, phonon)
                    rate = p["spin"] * tunnel * step * np.sum(filled * density)
                    moves.append((state, state | (1 << i), rate, site, i + 1))
            for j in range(n_traps):
                near = abs(i - j) == 1 or p["all_pairs"]
                if i == j or not occ[i] or occ[j] or not near:
                    continue
                change = cost[j] - repulsion[j, i] - cost[i]
                rate = (2 * np.pi / HBAR * p["coupling"] ** 2
                        * np.exp(-2 * kappa * abs(z[i] - z[j]))
                        * lineshape(change, p["reorg_hop"], kT, phonon))
                moves.append((state, (state ^ (1 << i)) | (1 << j), rate, i + 1, j + 1))
    return moves


def matrices(moves, cut=None):
    """Rate matrix and its counted forward and backward parts."""
    size = 1 + max(max(m[0], m[1]) for m in moves)
    if cut is None:
        cut = max(max(m[3], m[4]) for m in moves) - 1
    rate_matrix, forward, backward = (np.zeros((size, size)) for _ in range(3))
    for old, new, rate, left, entered in moves:
        rate_matrix[new, old] += rate
        rate_matrix[old, old] -= rate
        if left <= cut < entered:
            forward[new, old] += rate
        elif entered <= cut < left:
            backward[new, old] += rate
    return rate_matrix, forward, backward


def counting_derivatives(moves, cut=None):
    """lam'(0), lam''(0) and stationary p from a bordered linear system."""
    rate_matrix, forward, backward = matrices(moves, cut)
    scale = np.abs(rate_matrix).max()
    size = len(rate_matrix)
    bordered = np.ones((size + 1, size + 1))
    bordered[:size, :size] = rate_matrix / scale
    bordered[size, size] = 0
    p = np.linalg.solve(bordered, np.append(np.zeros(size), 1.0))[:size]
    first_matrix, second_matrix = forward - backward, forward + backward
    first = np.sum(first_matrix @ p)
    source = (first * p - first_matrix @ p) / scale
    p1 = np.linalg.solve(bordered, np.append(source, 0.0))[:size]
    second = np.sum(second_matrix @ p) + 2 * np.sum(first_matrix @ p1)
    return first, second, p


def dominant(moves, chi):
    rate_matrix, forward, backward = matrices(moves)
    tilted = rate_matrix + np.expm1(chi) * forward + np.expm1(-chi) * backward
    return np.linalg.eigvals(tilted).real.max()


def close(x, y, tolerance):
    return abs(x - y) <= tolerance * abs(y)


def single_trap(a, b, c, d):
    total = a + b + c + d
    first = (a * b - c * d) / total
    return first, (a * b + c * d - 2 * first**2) / total


kT = thermal(BASE["temperature"])
thickness, voltage = BASE["thickness"], BASE["voltage"]
positions = np.array(BASE["z"])
n_traps = len(positions)
kappa = decay(BASE["depth"], BASE["mass"])
chain = build_moves()
mean, second, occupation = counting_derivatives(chain)
assert occupation.min() > 0 and mean > 0

# Single trap: matrix algorithm against the closed form, with all four rates present.
a, b, c, d = 3.0, 2.0, 0.7, 0.4
toy = [(0, 1, a, 0, 1), (1, 0, b, 1, 2), (1, 0, c, 1, 0), (0, 1, d, 2, 1)]
toy_result = counting_derivatives(toy)
for got, expected in zip(toy_result[:2], single_trap(a, b, c, d)):
    assert close(got, expected, 1e-12)

# Finite differences of the dominant eigenvalue of the full chain.
h = 0.02
f = [dominant(chain, k * h) for k in (-2, -1, 0, 1, 2)]
fd_mean = (f[0] - 8 * f[1] + 8 * f[3] - f[4]) / (12 * h)
fd_second = (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * h**2)
assert close(fd_mean, mean, 1e-6) and close(fd_second, second, 1e-6)

# The result does not depend on the cut at which electrons are counted.
for cut in range(n_traps + 1):
    other = counting_derivatives(chain, cut)
    assert close(other[0], mean, 1e-8) and close(other[1], second, 1e-8)

# Definition: propagate the joint distribution of state and transferred number.
L0, forward, backward = matrices(chain)
counts = np.arange(-5, 106)
m = len(counts)
joint = csr_matrix(kron(eye(m), L0 - forward - backward)
                   + kron(eye(m, k=-1), forward) + kron(eye(m, k=1), backward))
start = np.zeros(m * len(L0))
start[5 * len(L0)] = 1.0
interval = 20 / mean
early = expm_multiply(joint * interval, start)
late = expm_multiply(joint * interval, early)
moments = []
for vector in (early, late):
    prob = vector.reshape(m, len(L0)).sum(axis=1)
    assert abs(prob.sum() - 1) < 1e-8
    average = prob @ counts
    moments.append((average, prob @ (counts - average) ** 2))
growth_mean = (moments[1][0] - moments[0][0]) / interval
growth_var = (moments[1][1] - moments[0][1]) / interval
assert close(growth_mean, mean, 1e-5) and close(growth_var, second, 1e-5)

# Thermodynamics of the rates: equilibrium noise theorem and fluctuation symmetry.
dv = 2e-4
slope = (counting_derivatives(build_moves(voltage=dv))[0]
         - counting_derivatives(build_moves(voltage=-dv))[0]) / (2 * dv)
equilibrium = counting_derivatives(build_moves(voltage=0.0))[1]
assert close(equilibrium, 2 * kT * slope, 1e-4)
weak = build_moves(voltage=0.1)
assert close(dominant(weak, -1.0), dominant(weak, 1.0 - 0.1 / kT), 1e-6)

# Image sums against the Hankel integral for a charge between metal plates.
for z1, z2, rho in ((0.8, 1.8, 0.0), (1.8, 3.9, 2.0)):
    def integrand(k):
        low, high = min(z1, z2), max(z1, z2)
        ratio = (np.exp(-k * (high - low)) * -np.expm1(-2 * k * low)
                 * -np.expm1(-2 * k * (thickness - high)) / -np.expm1(-2 * k * thickness))
        return j0(k * rho) * ratio
    integral = quad(integrand, 1e-12, 40, limit=400)[0]
    assert close(image_sum(z1, z2, thickness, rho), integral, 1e-5)

# Quantum line shape: norm, mean released energy, and classical limit.
quanta = np.arange(-150, 151) * BASE["phonon"]
weights = BASE["phonon"] * lineshape(quanta, 0.8, kT, BASE["phonon"])
assert abs(weights.sum() - 1) < 1e-8 and close(weights @ quanta, -0.8, 1e-8)
assert close(lineshape(-0.2, 0.8, kT, 0.002), lineshape(-0.2, 0.8, kT), 0.01)

# Slow injection makes the chain Poissonian.
slow = [(o, n, r * (1e-3 if 0 in (s, t) else 1), s, t) for o, n, r, s, t in chain]
slow_result = counting_derivatives(slow)
slow_fano = slow_result[1] / slow_result[0]
assert abs(slow_fano - 1) < 0.01

# A slow trap beside the path: enlarged matrix against the telegraph-noise formula.
side_distance, side_rate = 2.0, 1e4
shift = np.array([COULOMB / BASE["permittivity"]
                  * image_sum(z, thickness / 2, thickness, side_distance) for z in positions])
shifted = build_moves(shift=shift)
size = 2**n_traps
enlarged = chain + [(o + size, n + size, r, s, t) for o, n, r, s, t in shifted]
for state in range(size):
    enlarged += [(state, state + size, side_rate, 0, 0), (state + size, state, side_rate, 0, 0)]
shifted_result = counting_derivatives(shifted)
telegraph = 2 * (mean - shifted_result[0]) ** 2 * 0.25 / (2 * side_rate)
enlarged_result = counting_derivatives(enlarged)
assert close(enlarged_result[1], (second + shifted_result[1]) / 2 + telegraph, 1e-3)

# One trap in the middle of the same film.
middle = build_moves(z=(thickness / 2,))
rates = {(s, t): r for _, _, r, s, t in middle}
one = counting_derivatives(middle)
one_formula = single_trap(rates[0, 1], rates[1, 2], rates[1, 0], rates[2, 1])
assert close(one[0], one_formula[0], 1e-9) and close(one[1], one_formula[1], 1e-9)

# Direct tunnelling through the whole film (WKB, free-electron electrodes).
energy = np.linspace(-3, 2.5, 2201)
depth_grid = np.linspace(0, thickness, 801)
barrier_top = BASE["level"] + BASE["depth"]
barrier = barrier_top - voltage * depth_grid / thickness
kappas = decay(np.maximum(barrier[None, :] - energy[:, None], 0), BASE["mass"])
dz, de = depth_grid[1] - depth_grid[0], energy[1] - energy[0]
action = dz * (kappas.sum(axis=1) - 0.5 * (kappas[:, 0] + kappas[:, -1]))
supply = kT * (np.logaddexp(0, -energy / kT) - np.logaddexp(0, -(energy + voltage) / kT))
check = quad(lambda t: expit(-(0.05 + t) / kT), 0, 2)[0]
assert close(kT * np.logaddexp(0, -0.05 / kT), check, 1e-7)
direct = (sc.e * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * sc.e**2
          * de * np.sum(np.exp(-2 * action) * supply))          # A/m^2

field = voltage / thickness
left_gap, right_gap = positions[0], thickness - positions[-1]
tilt_left = np.exp(2 * kappa * left_gap - 2 * quad(
    lambda s: decay(BASE["depth"] + field * s, BASE["mass"]), 0, left_gap)[0])
tilt_right = np.exp(2 * kappa * right_gap - 2 * quad(
    lambda s: decay(BASE["depth"] - field * s, BASE["mass"]), 0, right_gap)[0])
charging = COULOMB / BASE["permittivity"] * kappa
drop = field * (positions[1] - positions[0])
double = lineshape(-drop + charging, 0.8, kT) / lineshape(-drop, 0.8, kT)
electronic = (2 * np.pi / HBAR * BASE["coupling"] ** 2
              * np.exp(-2 * kappa * (positions[1] - positions[0]))
              / np.sqrt(4 * np.pi * BASE["reorg_hop"] * kT))
adiabatic = electronic / (BASE["phonon"] / (2 * np.pi * HBAR))
gap = -np.sort(np.linalg.eigvals(L0).real)[-2]

print(f"film {thickness} nm, bias {voltage} V, field {10 * field:.1f} MV/cm, "
      f"T {BASE['temperature']:.0f} K")
print("trap positions (nm):", *BASE["z"])
print(f"depth {BASE['depth']} eV, zero-bias level {BASE['level']} eV, mass {BASE['mass']} m_e")
print(f"relaxation: hop {BASE['reorg_hop']} eV, contact {BASE['reorg_contact']} eV")
print(f"coupling prefactor {BASE['coupling']} eV, contact prefactor {BASE['attempt']:.0e} 1/s")
print(f"relative permittivity {BASE['permittivity']:.0f}, phonon {BASE['phonon']} eV")
print(f"kT = {kT:.5f} eV, decay constant = {kappa:.4f} 1/nm")
print("levels at bias (eV):", *[f"{BASE['level'] - field * z:.3f}" for z in positions])
print("neighbour repulsion (eV):", *[
    f"{COULOMB / BASE['permittivity'] * image_sum(x, y, thickness):.4f}"
    for x, y in zip(positions[:-1], positions[1:])])
for i in range(n_traps + 1):
    old = 0 if i == 0 else 1 << (i - 1)
    fwd = next(r for o, _, r, s, t in chain if (o, s, t) == (old, i, i + 1))
    new = 0 if i == n_traps else 1 << i
    back = next(r for o, _, r, s, t in chain if (o, s, t) == (new, i + 1, i))
    print(f"site {i}->{i + 1}, else empty: forward {fwd:.3e}, back {back:.3e} 1/s")
filling = [sum(occupation[s] for s in range(size) if s >> i & 1) for i in range(n_traps)]
print("mean trap occupations:", *[f"{x:.4f}" for x in filling])
print(f"lambda' = {mean:.6e} 1/s, lambda'' = {second:.6e} 1/s")
print(f"finite difference: {fd_mean:.6e}, {fd_second:.6e} 1/s")
print(f"number propagation: {growth_mean:.6e}, {growth_var:.6e} 1/s")
print(f"current = {sc.e * mean:.4e} A, Fano factor = {second / mean:.4f}")
print(f"noise S = {2 * sc.e**2 * second:.4e} A^2/Hz")
print(f"slowest relaxation rate = {gap:.3e} 1/s, corner = {gap / (2 * np.pi):.3e} Hz")
for h in (1e-1, 1e-3, 1e-5, 1e-7):
    rough = (dominant(chain, h) - 2 * dominant(chain, 0) + dominant(chain, -h)) / h**2
    print(f"3-point step {h:.0e}: relative error of lambda'' {abs(rough / second - 1):.1e}")
print(f"test trap a,b,c,d = {a},{b},{c},{d}: lambda' {toy_result[0]:.6f}, "
      f"lambda'' {toy_result[1]:.6f}")
print(f"mid-film trap, barrier tilt neglected: a {rates[0, 1]:.3e}, b {rates[1, 2]:.3e} 1/s")
print(f"mid-film trap, barrier tilt neglected: c {rates[1, 0]:.3e}, d {rates[2, 1]:.3e} 1/s")
print(f"mid-film trap, barrier tilt neglected: current {sc.e * one[0]:.3e} A, Fano {one[1] / one[0]:.4f}")
print(f"zero bias: lambda'' {equilibrium:.4e}, 2kT dlambda'/dV {2 * kT * slope:.4e} 1/s")
for bias in (0.01, 0.1, 0.25, 0.5, 1.0):
    r = counting_derivatives(build_moves(voltage=bias))
    print(f"bias {bias:.2f} V: current {sc.e * r[0]:.3e} A, Fano {r[1] / r[0]:.4f}")
print(f"injection slowed 1000 times: Fano {slow_fano:.4f}")
variants = (("no trap repulsion", dict(repel=False)), ("quantum phonons", dict(quantum=True)),
            ("all long hops", dict(all_pairs=True)), ("decay constant +10%", dict(decay_scale=1.1)),
            ("360 K", dict(temperature=360.0)))
for name, change in variants:
    r = counting_derivatives(build_moves(**change))
    print(f"{name}: current ratio {r[0] / mean:.3f}, Fano {r[1] / r[0]:.4f}")
print(f"barrier tilt factors: emitter {tilt_left:.3f}, collector {tilt_right:.3f}")
print(f"on-site repulsion estimate {charging:.3f} eV, double-filling energy-factor ratio {double:.3f}")
print(f"electronic/nuclear frequency ratio {adiabatic:.4f}")
print(f"direct tunnelling {direct / 1e4:.2e} A/cm^2")
print(f"area with direct current equal to path: {sc.e * mean / direct * 1e12:.3f} um^2")
rough_breakdown = 4.0
print(f"field / rough assumed breakdown field of {rough_breakdown:.0f} MV/cm: "
      f"{10 * field / rough_breakdown:.2f}")
print(f"side trap: distance {side_distance} nm, each assumed switching rate {side_rate:.0e} 1/s")
print("side-trap level shifts (eV):", *[f"{x:.4f}" for x in shift])
print(f"side trap filled: current ratio {shifted_result[0] / mean:.4f}")
print(f"noise with / without side trap: {enlarged_result[1] / second:.1f}")
print("PASS")
```

It prints:

```
film 5.0 nm, bias 1.0 V, field 2.0 MV/cm, T 300 K
trap positions (nm): 0.8 1.8 2.9 3.9
depth 1.2 eV, zero-bias level 0.1 eV, mass 0.3 m_e
relaxation: hop 0.8 eV, contact 0.4 eV
coupling prefactor 0.05 eV, contact prefactor 1e+13 1/s
relative permittivity 25, phonon 0.05 eV
kT = 0.02585 eV, decay constant = 3.0739 1/nm
levels at bias (eV): -0.060 -0.260 -0.480 -0.680
neighbour repulsion (eV): 0.0346 0.0365 0.0382
site 0->1, else empty: forward 1.807e+09, back 8.872e+07 1/s
site 1->2, else empty: forward 1.290e+09, back 5.632e+05 1/s
site 2->3, else empty: forward 9.276e+08, back 1.869e+05 1/s
site 3->4, else empty: forward 1.290e+09, back 5.632e+05 1/s
site 4->5, else empty: forward 3.448e+09, back 2.903e+04 1/s
mean trap occupations: 0.5767 0.4710 0.2919 0.1157
lambda' = 4.256269e+08 1/s, lambda'' = 1.203719e+08 1/s
finite difference: 4.256269e+08, 1.203719e+08 1/s
number propagation: 4.256269e+08, 1.203719e+08 1/s
current = 6.8193e-11 A, Fano factor = 0.2828
noise S = 6.1798e-30 A^2/Hz
slowest relaxation rate = 1.138e+09 1/s, corner = 1.811e+08 Hz
3-point step 1e-01: relative error of lambda'' 2.8e-05
3-point step 1e-03: relative error of lambda'' 5.4e-08
3-point step 1e-05: relative error of lambda'' 6.6e-04
3-point step 1e-07: relative error of lambda'' 4.3e+00
test trap a,b,c,d = 3.0,2.0,0.7,0.4: lambda' 0.937705, lambda'' 0.741216
mid-film trap, barrier tilt neglected: a 2.114e+06, b 1.918e+06 1/s
mid-film trap, barrier tilt neglected: c 2.015e-01, d 3.193e-04 1/s
mid-film trap, barrier tilt neglected: current 1.611e-13 A, Fano 0.5012
zero bias: lambda'' 8.0579e+05, 2kT dlambda'/dV 8.0579e+05 1/s
bias 0.01 V: current 2.491e-14 A, Fano 5.2251
bias 0.10 V: current 3.166e-13 A, Fano 0.9372
bias 0.25 V: current 1.691e-12 A, Fano 0.6710
bias 0.50 V: current 9.302e-12 A, Fano 0.4141
bias 1.00 V: current 6.819e-11 A, Fano 0.2828
injection slowed 1000 times: Fano 0.9949
no trap repulsion: current ratio 0.978, Fano 0.3279
quantum phonons: current ratio 1.614, Fano 0.2717
all long hops: current ratio 1.047, Fano 0.2882
decay constant +10%: current ratio 0.539, Fano 0.2879
360 K: current ratio 1.773, Fano 0.2791
barrier tilt factors: emitter 0.852, collector 1.377
on-site repulsion estimate 0.177 eV, double-filling energy-factor ratio 0.052
electronic/nuclear frequency ratio 0.0083
direct tunnelling 1.77e-03 A/cm^2
area with direct current equal to path: 3.844 um^2
field / rough assumed breakdown field of 4 MV/cm: 0.50
side trap: distance 2.0 nm, each assumed switching rate 1e+04 1/s
side-trap level shifts (eV): 0.0059 0.0124 0.0137 0.0081
side trap filled: current ratio 0.9482
noise with / without side trap: 102.0
PASS
```
